# Density at the nucleus of p1/2 and p3/2 Dirac orbitals: a program that tests the result

```python
"""
Result under test: near a point nucleus the densities of np1/2 and ns1/2 have
the finite ratio (eps - gamma)/(eps + gamma) = x^2 (n^2-1)/(4 n^2) + O(x^4),
carried mainly by the small component of p1/2; the p3/2 density vanishes.
At the centre of a finite nucleus the p1/2 density is purely small-component.

Symbols: x = Z*alpha, eps = E/(m c^2) including rest energy,
gamma = sqrt(1 - x^2), P and Q = large and small radial functions,
kappa = -1 (s1/2), +1 (p1/2), -2 (p3/2), rho = Z r in bohr,
w = (1 - eps)/x^2 = binding energy in units of Z^2 hartree.
The states are found by two-sided shooting from arbitrary starting vectors,
so that no exponent or component ratio is assumed.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, simpson
from scipy.optimize import brentq
from sympy.physics.hydrogen import R_nl

ALPHA = const.fine_structure
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
REST = const.physical_constants[
    "electron mass energy equivalent in MeV"][0] * 1e6
RHO_START, RHO_MATCH = 1e-12, 4.0


class State:
    """Normalized bound state of the radial Dirac equation."""

    def __init__(self, Z, kappa, n, radius=0.0):
        self.Z, self.x = Z, Z * ALPHA
        x = self.x

        def attraction(rho):
            if rho >= radius:
                return x / rho
            return x * (3.0 - (rho / radius) ** 2) / (2.0 * radius)

        def propagate(w, start, end, vector, points=None):
            def rhs(t, u):
                rho = math.exp(t)
                v = attraction(rho)
                return [-kappa * u[0] + rho * (2 / x - w * x + v) * u[1],
                        kappa * u[1] + rho * (w * x - v) * u[0]]
            t0, t1 = math.log(start), math.log(end)
            grid = None if points is None else np.linspace(t0, t1, points)
            sol = solve_ivp(rhs, (t0, t1), vector, method="DOP853",
                            t_eval=grid, rtol=1e-11, atol=1e-12)
            assert sol.success
            return sol.t, sol.y

        rho_max = 30.0 * n

        def mismatch(w):
            a = propagate(w, RHO_START, RHO_MATCH, [1.0, 1.0])[1][:, -1]
            b = propagate(w, rho_max, RHO_MATCH, [1.0, 0.0])[1][:, -1]
            a, b = a / np.linalg.norm(a), b / np.linalg.norm(b)
            return a[0] * b[1] - a[1] * b[0]

        guess = 1.0 / (2 * n * n)
        self.w = brentq(mismatch, 0.97 * guess, 1.2 * guess, xtol=1e-14)
        self.eps = 1.0 - self.w * x * x
        t_out, out = propagate(self.w, RHO_START, RHO_MATCH, [1.0, 1.0], 3001)
        t_in, inn = propagate(self.w, rho_max, RHO_MATCH, [1.0, 0.0], 2001)
        inn = inn * (out[:, -1] @ inn[:, -1]) / (inn[:, -1] @ inn[:, -1])
        self.split = len(t_out)
        self.t = np.concatenate([t_out, t_in[::-1]])
        self.rho = np.exp(self.t)
        self.P, self.Q = np.concatenate([out, inn[:, ::-1]], axis=1)
        scale = math.sqrt(self.integral(self.P ** 2 + self.Q ** 2))
        self.P, self.Q = self.P / scale, self.Q / scale
        self.shape = (self.P ** 2 + self.Q ** 2) / self.rho ** 2

    def integral(self, f):
        g, k = f * self.rho, self.split
        return simpson(g[:k], x=self.t[:k]) + simpson(g[k:], x=self.t[k:])

    def index(self, rho):
        return int(np.argmin(abs(self.t[:self.split] - math.log(rho))))

    def slope(self):
        i, j = self.index(1e-6), self.index(1e-5)
        return math.log(self.shape[j] / self.shape[i]) / (self.t[j] - self.t[i])

    def density(self, rho):
        """Angle-averaged density in 1/angstrom^3."""
        k = self.split
        log_d = np.interp(math.log(rho), self.t[:k], np.log(self.shape[:k]))
        return math.exp(log_d) * self.Z ** 3 / (4 * math.pi * BOHR ** 3)

    def small_share(self, rho):
        k = self.split
        share = self.Q[:k] ** 2 / (self.P[:k] ** 2 + self.Q[:k] ** 2)
        return float(np.interp(math.log(rho), self.t[:k], share))


def level(x, n, k):
    """Energy / rest energy from the termination condition, k = |kappa|."""
    s = n - k + math.sqrt(k * k - x * x)
    return s / math.hypot(s, x)


# Nonrelativistic amplitudes: small component built from the p-orbital slope.
r = sp.symbols("r", positive=True)
for n in (2, 3, 4):
    slope_p = sp.limit(R_nl(n, 1, r, 1) / r, r, 0)
    value_s = sp.limit(R_nl(n, 0, r, 1), r, 0)
    P_lead = slope_p * r ** 2
    Q_half = (sp.diff(P_lead, r) + P_lead / r) / 2
    Q_three_half = (sp.diff(P_lead, r) - 2 * P_lead / r) / 2
    ratio = sp.simplify((Q_half / r) ** 2 / value_s ** 2)
    assert sp.simplify(ratio - sp.Rational(n * n - 1, 4 * n * n)) == 0
    assert sp.simplify(Q_three_half) == 0

# Point nucleus: density ratios for several charges and shells.
table, kept = [], {}
for Z, n in ((10, 2), (53, 2), (80, 2), (53, 3)):
    s_state, p_state = State(Z, -1, n), State(Z, 1, n)
    kept[Z, n] = (s_state, p_state)
    x = Z * ALPHA
    gamma, eps = math.sqrt(1 - x * x), level(x, n, 1)
    for state in (s_state, p_state):
        assert abs(state.w * x * x / (1 - eps) - 1) < 1e-7
    i = s_state.index(1e-6)
    numeric = p_state.shape[i] / s_state.shape[i]
    exact = (eps - gamma) / (eps + gamma)
    leading = x * x * (n * n - 1) / (4 * n * n)
    # The sampling point is not exactly at the nucleus.
    assert abs(numeric / exact - 1) < 1e-4
    table.append((Z, n, x, numeric, exact, leading))
assert abs(table[0][3] / table[0][5] - 1) < 0.01

# Iodine ion: exponents, component ratios, integrals and the constant map.
Z, n = 53, 2
x = Z * ALPHA
gamma, gamma2 = math.sqrt(1 - x * x), math.sqrt(4 - x * x)
s_half, p_half = kept[Z, n]
p_three = State(Z, -2, n)
assert abs(p_three.w * x * x / (1 - level(x, n, 2)) - 1) < 1e-7
for state, expected in ((s_half, 2 * gamma - 2), (p_half, 2 * gamma - 2),
                        (p_three, 2 * gamma2 - 2)):
    assert abs(state.slope() - expected) < 1e-4
i = s_half.index(1e-6)
assert abs(s_half.Q[i] / s_half.P[i] + x / (1 + gamma)) < 1e-4
assert abs(p_half.P[i] / p_half.Q[i] - x / (1 + gamma)) < 1e-4
assert abs(p_three.Q[i] / p_three.P[i] + (2 - gamma2) / x) < 1e-4
assert abs(p_half.small_share(1e-6) - (1 + gamma) / 2) < 1e-4
for state, kappa in ((s_half, -1), (p_half, 1), (p_three, -2)):
    e = state.eps
    assert abs(state.integral(state.P ** 2 - state.Q ** 2) - e) < 1e-6
    pq = state.integral(state.P * state.Q)
    assert abs(pq - kappa * (1 - e * e) / (2 * x)) < 1e-6
e = s_half.eps
P_map = x * s_half.P + (1 + e) * s_half.Q
Q_map = (1 - e) * s_half.P + x * s_half.Q
map_norm = s_half.integral(P_map ** 2 + Q_map ** 2)
assert abs(map_norm - (e * e - gamma * gamma)) < 1e-6
overlap = s_half.integral(P_map * p_half.P + Q_map * p_half.Q)
factor = math.copysign(math.sqrt(map_norm), overlap)
outside = s_half.rho > 1e-6
assert np.max(abs(P_map / factor - p_half.P)[outside]) < 1e-5
assert np.max(abs(Q_map / factor - p_half.Q)[outside]) < 1e-5

overtakes = (p_half.rho > 1e-6) & (abs(p_half.P) > abs(p_half.Q))
cross_radius = p_half.rho[np.argmax(overtakes)] * BOHR / Z

# Uniformly charged sphere of finite radius.
R_ANG = 6.0e-5
rho_R = R_ANG / BOHR * Z
fs, fp, ft = (State(Z, k, n, rho_R) for k in (-1, 1, -2))
assert abs(fs.slope()) < 1e-3 and abs(fp.slope()) < 1e-3
assert abs(ft.slope() - 2) < 1e-3
assert 1 - fp.small_share(1e-6) < 1e-6
assert fs.small_share(1e-6) < 1e-6
finite_ratio = fp.density(1e-6) / fs.density(1e-6)
point_ratio = table[1][4]
assert abs(finite_ratio / point_ratio - 1) < 0.05
depth = 1.5 * x / rho_R * x

print("One-electron iodine ion, Z =", Z)
print(f"x = Z alpha (no unit): {x:.5f}")
print(f"gamma for |kappa|=1 (no unit): {gamma:.5f}")
print(f"gamma for |kappa|=2 (no unit): {gamma2:.5f}")
print(f"eps of 2s1/2 and 2p1/2 (no unit): {e:.6f}")
for name, state in (("2s1/2", s_half), ("2p1/2", p_half), ("2p3/2", p_three)):
    print(f"{name} binding energy: {(1 - state.eps) * REST:.1f} eV")
    print(f"{name} density exponent, numerical: {state.slope():.4f}")
print(f"2s1/2 Q/P near nucleus: {s_half.Q[i] / s_half.P[i]:.4f}")
print(f"2p1/2 P/Q near nucleus: {p_half.P[i] / p_half.Q[i]:.4f}")
print(f"2p1/2 small-component share: {p_half.small_share(1e-6):.4f}")
print(f"2p1/2 small-component norm: {p_half.integral(p_half.Q ** 2):.5f}")
print(f"Norm of mapped 2s1/2 state: {map_norm:.5f}")
print(f"2p1/2 radius where P overtakes Q: {cross_radius:.5f} angstrom")
print("Point-nucleus densities in 1/angstrom^3:")
print("r (angstrom)   2s1/2       2p1/2       2p3/2")
for radius in (1e-5, 1e-4, 1e-3):
    q = radius / BOHR * Z
    print(f"{radius:.0e}  {s_half.density(q):.4e}  "
          f"{p_half.density(q):.4e}  {p_three.density(q):.4e}")
print("Density ratio np1/2 : ns1/2 at a point nucleus (no unit):")
print(" Z  n  x        numerical  exact      leading")
for row in table:
    print("{:2d} {:2d}  {:.5f}  {:.6f}   {:.6f}   {:.6f}".format(*row))
print(f"Finite nucleus, sphere radius: {R_ANG:.1e} angstrom")
print(f"Central potential depth / rest energy: {depth:.2f}")
print(f"2s1/2 density at centre: {fs.density(1e-6):.4e} 1/angstrom^3")
print(f"2p1/2 density at centre: {fp.density(1e-6):.4e} 1/angstrom^3")
print(f"2p3/2 density exponent inside: {ft.slope():.4f}")
print(f"Finite-nucleus ratio 2p1/2 : 2s1/2: {finite_ratio:.6f}")
print(f"Its change from the point value: "
      f"{100 * (finite_ratio / point_ratio - 1):.2f} percent")
print("tests ok")
```

Printed output:

```
One-electron iodine ion, Z = 53
x = Z alpha (no unit): 0.38676
gamma for |kappa|=1 (no unit): 0.92218
gamma for |kappa|=2 (no unit): 1.96225
eps of 2s1/2 and 2p1/2 (no unit): 0.980352
2s1/2 binding energy: 10040.0 eV
2s1/2 density exponent, numerical: -0.1556
2p1/2 binding energy: 10040.0 eV
2p1/2 density exponent, numerical: -0.1556
2p3/2 binding energy: 9645.6 eV
2p3/2 density exponent, numerical: 1.9245
2s1/2 Q/P near nucleus: -0.2012
2p1/2 P/Q near nucleus: 0.2012
2p1/2 small-component share: 0.9611
2p1/2 small-component norm: 0.00982
Norm of mapped 2s1/2 state: 0.11067
2p1/2 radius where P overtakes Q: 0.00411 angstrom
Point-nucleus densities in 1/angstrom^3:
r (angstrom)   2s1/2       2p1/2       2p3/2
1e-05  1.3784e+05  4.2205e+03  6.2964e-03
1e-04  9.4531e+04  2.9323e+03  5.2441e-01
1e-03  5.4600e+04  1.9828e+03  4.0274e+01
Density ratio np1/2 : ns1/2 at a point nucleus (no unit):
 Z  n  x        numerical  exact      leading
10  2  0.07297  0.001001   0.001001   0.000998
53  2  0.38676  0.030576   0.030576   0.028047
80  2  0.58379  0.079326   0.079326   0.063902
53  3  0.38676  0.036150   0.036150   0.033241
Finite nucleus, sphere radius: 6.0e-05 angstrom
Central potential depth / rest energy: 37.34
2s1/2 density at centre: 1.0624e+05 1/angstrom^3
2p1/2 density at centre: 3.2729e+03 1/angstrom^3
2p3/2 density exponent inside: 2.0000
Finite-nucleus ratio 2p1/2 : 2s1/2: 0.030807
Its change from the point value: 0.76 percent
tests ok
```
